\section{The Morse isothermal equation of state}

\subsection{Premises and conventions}

A homogeneous crystal in a single phase is held at a fixed temperature $T$ under hydrostatic pressure $P$, counted positive in compression. Its volume is $V$, and $V_0$ is its volume at $P=0$ and the same temperature. The scaled length is
\begin{equation}
x=\left(\frac{V}{V_0}\right)^{1/3},\qquad V=V_0x^3 .
\label{eq:x}
\end{equation}
The volume-dependent part of the Helmholtz free energy is taken to have the Morse form
\begin{equation}
E(x)=D\left[e^{2b(1-x)}-2e^{b(1-x)}\right],\qquad D>0,\quad b>0 .
\label{eq:E}
\end{equation}
Here $D$ is an energy for the same amount of substance as $V_0$, and $b$ is a pure number. The parameters $D$, $b$ and $V_0$ may depend on $T$, but they are constant along an isotherm. Any further term in the free energy depends on $T$ alone and does not contribute to the pressure.

The isothermal bulk modulus is $K=-V(\partial P/\partial V)_T$. A subscript 0 denotes a value at $P=0$, and primes on $K$ denote derivatives with respect to $P$ at constant $T$. The abbreviation
\begin{equation}
u=b(1-x)
\label{eq:u}
\end{equation}
is used throughout. Completing the square in Eq.~(\ref{eq:E}) gives
\begin{equation}
E=D\left(e^{u}-1\right)^2-D .
\label{eq:square}
\end{equation}
The square vanishes at $u=0$ and is positive for every other real $u$. The minimum of $E$ therefore lies at $x=1$ and has the value $-D$, which is consistent with the definition of $V_0$ as the volume at zero pressure.

\subsection{Pressure}

At constant temperature $P=-(\partial F/\partial V)_T$, where $F$ is the Helmholtz free energy. Equation~(\ref{eq:x}) gives $dV=3V_0x^2\,dx$, so that
\begin{equation}
P=-\frac{1}{3V_0x^2}\frac{dE}{dx}.
\label{eq:chain}
\end{equation}
Since $du/dx=-b$, differentiation of Eq.~(\ref{eq:E}) yields
\begin{equation}
\frac{dE}{dx}=-2Db\left(e^{2u}-e^{u}\right),
\end{equation}
and hence
\begin{equation}
P=\frac{2Db}{3V_0x^2}\left(e^{2u}-e^{u}\right).
\label{eq:PD}
\end{equation}

\subsection{Elimination of the energy scale}

The same change of variable turns the definition of the bulk modulus into
\begin{equation}
K=-V_0x^3\,\frac{1}{3V_0x^2}\frac{dP}{dx}=-\frac{x}{3}\frac{dP}{dx}.
\label{eq:Kdef}
\end{equation}
At $x=1$ the bracket in Eq.~(\ref{eq:PD}) vanishes, so the derivative of the prefactor $x^{-2}$ does not contribute there. The derivative of the bracket is $-b(2e^{2u}-e^u)$, which equals $-b$ at $x=1$. Therefore
\begin{equation}
K_0=\frac13\,\frac{2Db}{3V_0}\,b=\frac{2Db^2}{9V_0}.
\label{eq:K0}
\end{equation}
It follows that $2Db/(3V_0)=3K_0/b$. Substitution into Eq.~(\ref{eq:PD}) gives the Morse equation of state,
\begin{equation}
P(x)=\frac{3K_0}{b\,x^2}\left[e^{2b(1-x)}-e^{b(1-x)}\right].
\label{eq:P}
\end{equation}

\subsection{Bulk modulus and stability under compression}

Differentiation of Eq.~(\ref{eq:P}) by the product rule gives
\begin{equation}
\frac{dP}{dx}=\frac{3K_0}{b}\left[-\frac{2}{x^3}\left(e^{2u}-e^u\right)-\frac{b}{x^2}\left(2e^{2u}-e^u\right)\right].
\end{equation}
With Eq.~(\ref{eq:Kdef}) this becomes
\begin{equation}
K(x)=K_0\left[\frac{2}{b\,x^2}\left(e^{2u}-e^u\right)+\frac{1}{x}\left(2e^{2u}-e^u\right)\right].
\label{eq:K}
\end{equation}
For $0<x\le1$ one has $u\ge0$. The first term in the bracket is then non-negative. The second is positive, because $2e^{2u}-e^u=e^u(2e^u-1)\ge1$. Hence $K>0$ throughout compression, and the crystal is stable against uniform changes of volume at constant temperature.

Equation~(\ref{eq:Kdef}) then shows that $dP/dx=-3K/x<0$ on this interval. The pressure is zero at $x=1$. As $x\to0^+$ it grows without bound, because the bracket in Eq.~(\ref{eq:P}) tends to the positive number $e^{2b}-e^b$ while $x^{-2}$ diverges. Each pressure $P\ge0$ therefore corresponds to one and only one $x$ in the interval $0<x\le1$.

\subsection{Pressure derivatives of the bulk modulus}

Let $\delta=1-x$, so that $u=b\delta$. The expansions needed to second order are
\begin{eqnarray}
e^{2u}-e^u&=&b\delta+\frac32b^2\delta^2+O(\delta^3),\\
2e^{2u}-e^u&=&1+3b\delta+\frac72b^2\delta^2+O(\delta^3),
\end{eqnarray}
together with $x^{-1}=1+\delta+\delta^2+O(\delta^3)$ and $x^{-2}=1+2\delta+O(\delta^2)$. Equation~(\ref{eq:P}) gives
\begin{equation}
p\equiv\frac{P}{3K_0}=\delta+\left(2+\frac32b\right)\delta^2+O(\delta^3).
\label{eq:pser}
\end{equation}
In Eq.~(\ref{eq:K}) the first term contributes $2\delta+(4+3b)\delta^2$, and the second contributes $1+(1+3b)\delta+(1+3b+\frac72b^2)\delta^2$. Their sum is
\begin{equation}
\frac{K}{K_0}=1+3(1+b)\delta+\left(5+6b+\frac72b^2\right)\delta^2+O(\delta^3).
\label{eq:Kser}
\end{equation}
Inversion of Eq.~(\ref{eq:pser}) gives $\delta=p-(2+\frac32b)p^2+O(p^3)$. Inserted into Eq.~(\ref{eq:Kser}), this yields the coefficient of $p^2$ as
\begin{equation}
5+6b+\frac72b^2-3(1+b)\left(2+\frac32b\right)=-1-\frac92b-b^2 ,
\end{equation}
so that
\begin{equation}
\frac{K}{K_0}=1+3(1+b)p-\left(1+\frac92b+b^2\right)p^2+O(p^3).
\label{eq:Kp}
\end{equation}
The Taylor series in pressure is $K=K_0+K_0'P+\frac12K_0''P^2+O(P^3)$, with $P=3K_0p$. Comparison of the coefficients gives
\begin{equation}
K_0'=b+1,\qquad K_0K_0''=-\frac{2b^2+9b+2}{9}.
\label{eq:Kprime}
\end{equation}
The condition $b>0$ thus requires $K_0'>1$. For given $V_0$, $K_0$ and $K_0'$, Eqs.~(\ref{eq:K0}) and (\ref{eq:Kprime}) determine the remaining parameters,
\begin{equation}
b=K_0'-1,\qquad D=\frac{9K_0V_0}{2(K_0'-1)^2}.
\label{eq:param}
\end{equation}
The second derivative $K_0''$ is then fixed and cannot be chosen independently. It is negative, since every term in the numerator of Eq.~(\ref{eq:Kprime}) is positive.

\subsection{Relation to the Vinet form}

The Vinet equation of state with parameters $V_0$, $K_0$ and $K_0'$ is
\begin{equation}
P_{\mathrm V}(x)=3K_0\,\frac{1-x}{x^2}\exp\left[\frac32\left(K_0'-1\right)(1-x)\right].
\label{eq:V}
\end{equation}
To compare it with Eq.~(\ref{eq:P}), take the mean exponent out of the Morse bracket and set $w=u/2=b(1-x)/2$:
\begin{equation}
e^{2u}-e^u=e^{3u/2}\left(e^{u/2}-e^{-u/2}\right)=2e^{3u/2}\sinh w .
\end{equation}
For $x\ne1$ the definition of $w$ gives $2/b=(1-x)/w$. With $b=K_0'-1$ the exponent $3u/2$ is the one in Eq.~(\ref{eq:V}), and therefore
\begin{equation}
P(x)=P_{\mathrm V}(x)\,\frac{\sinh w}{w},\qquad w=\frac{(K_0'-1)(1-x)}{2}.
\label{eq:ratio}
\end{equation}
At $x=1$ the factor takes its limiting value 1, and both pressures vanish.

The series $\sinh w/w=1+w^2/6+\cdots$ contains even powers with positive coefficients. The factor therefore exceeds 1 for every real $w\ne0$. At equal $V_0$, $K_0$ and $K_0'$, the Morse pressure lies above the Vinet pressure in compression. In expansion both pressures are negative, and the Morse pressure is the more negative one. To leading order $P_{\mathrm V}=3K_0\delta$ and $w^2/6=b^2\delta^2/24$, so that
\begin{equation}
P-P_{\mathrm V}=\frac{K_0b^2}{8}\,\delta^3+O(\delta^4).
\label{eq:diff}
\end{equation}
The two pressures agree through second order in $\delta$. By Eq.~(\ref{eq:Kdef}) these orders determine $K_0$ and $K_0'$, which confirms that the parameters have the same meaning in both forms.

\subsection{Work of compression}

The reversible isothermal work done on the crystal between $V_0$ and $V$ is the increase of its Helmholtz free energy. Equation~(\ref{eq:square}) gives
\begin{equation}
W=-\int_{V_0}^{V}P\,dV'=E(x)-E(1)=D\left(e^{u}-1\right)^2 .
\label{eq:W}
\end{equation}

\subsection{Numerical illustration: a model lead contact}

Consider a model of a lead contact bump under hydrostatic pressure, with assumed parameters $K_0=42$~GPa, $K_0'=5.5$ and a volume per atom $V_0=30$~\AA$^3$ at zero pressure. The bump is compressed isothermally to $V/V_0=0.85$.

Equation~(\ref{eq:param}) gives $b=4.5$ and $D=1.75$~eV per atom. The scaled length is $x=0.94727$, and hence $u=0.23729$. Equation~(\ref{eq:P}) then yields
\begin{equation}
P=10.59\ \mathrm{GPa}.
\end{equation}
At this volume Eq.~(\ref{eq:K}) gives $K=93.4$~GPa, and Eq.~(\ref{eq:W}) gives a work of compression of $0.125$~eV per atom.

The Vinet form with the same parameters gives $P_{\mathrm V}=10.57$~GPa. Here $w=0.1186$ and $\sinh w/w=1.0023$, so the Morse pressure is higher by $0.23$\%. These values are results of the model with its assumed parameters.